\section{Low-current gain and base-current ideality of a bipolar transistor}

The base current of an npn transistor is modelled here as the sum of an area part, which is proportional to the collector current, and a perimeter part, whose logarithm rises less steeply with the base--emitter voltage. This section derives the fall of the current gain towards low current, the slope of the base current on a Gummel plot, and the dependence of both on emitter size.

\subsection{Premises and conventions}

A Gummel plot shows $\ln I_C$ and $\ln I_B$ against the base--emitter voltage $V$. The currents $I_C$ and $I_B$ are counted positive into the collector and base terminals. The thermal voltage is $V_T=k_BT/q$, with $q>0$ the elementary charge. The premises are as follows.

\begin{enumerate}
\item The temperature is uniform and fixed, and the base--collector voltage is held at zero. Series resistance is left out, so $V$ is also the voltage across the emitter junction.
\item Injection is low, and the collector current is the transport current with a constant saturation current $I_S$, namely $I_C=I_S(e^{V/V_T}-1)$.
\item The base current has two parallel components. One flows through the emitter area, has saturation current $I_S/b_0$ and follows $e^{V/V_T}-1$. The other is recombination where the emitter junction meets the oxide interface, along the emitter perimeter. It has saturation current $I_{SE}$ and follows $e^{V/(mV_T)}-1$, with a constant $m>1$.
\item The bias satisfies $V\gg mV_T$. Each factor $e^{u}-1$ is then replaced by $e^{u}$, which omits the fraction $e^{-u}$ of the retained term.
\end{enumerate}

With these premises
\begin{equation}
I_C=I_S\,e^{V/V_T},
\label{eq:ic}
\end{equation}
\begin{equation}
I_B=I_1+I_2,\qquad I_1=\frac{I_S}{b_0}\,e^{V/V_T},\qquad I_2=I_{SE}\,e^{V/(mV_T)} .
\label{eq:ib}
\end{equation}
The DC current gain is $\beta=I_C/I_B$. The local ideality factor $n$ of the base current is defined by
\begin{equation}
\frac1n=V_T\,\frac{d\ln I_B}{dV}.
\label{eq:ndef}
\end{equation}
A single component $e^{V/(mV_T)}$ would give $n=m$, and a single component $e^{V/V_T}$ would give $n=1$.

\subsection{Gain as a function of collector current}

Equation \eqref{eq:ic} gives $e^{V/V_T}=I_C/I_S$. Raising both sides to the power $1/m$ gives
\begin{equation}
e^{V/(mV_T)}=\left(\frac{I_C}{I_S}\right)^{1/m}.
\end{equation}
Inserting this in $I_2$ and dividing $I_B$ by $I_C$ eliminates the voltage:
\begin{equation}
\frac1\beta=\frac{1}{b_0}+I_{SE}\,I_S^{-1/m}\,I_C^{\,1/m-1}.
\label{eq:invbeta}
\end{equation}
Since $m>1$, the exponent $1/m-1$ is negative. The second term therefore falls as $I_C$ rises, and $\beta$ increases towards $b_0$. For known $m$, a plot of $1/\beta$ against $I_C^{\,1/m-1}$ is a straight line with intercept $1/b_0$ and slope $I_{SE}I_S^{-1/m}$.

The corner current $I_L$ is defined as the collector current at which the two terms of \eqref{eq:invbeta} are equal:
\begin{equation}
I_{SE}\,I_S^{-1/m}\,I_L^{\,1/m-1}=\frac1{b_0}
\quad\Longrightarrow\quad
I_L^{\,(m-1)/m}=b_0\,I_{SE}\,I_S^{-1/m}.
\end{equation}
Raising the last equation to the power $m/(m-1)$ gives $I_L=(b_0I_{SE})^{m/(m-1)}I_S^{-1/(m-1)}$. Because $1-m/(m-1)=-1/(m-1)$, this is
\begin{equation}
I_L=I_S\,r^{\,m/(m-1)},\qquad r=\frac{b_0I_{SE}}{I_S}.
\label{eq:il}
\end{equation}
The corresponding voltage follows from \eqref{eq:ic}:
\begin{equation}
V_L=V_T\ln\frac{I_L}{I_S}=\frac{m}{m-1}\,V_T\ln r .
\label{eq:vl}
\end{equation}
The corner lies at forward bias if $r>1$. It satisfies the fourth premise if $V_L/(mV_T)=\ln r/(m-1)\gg1$.

The ratio of the two base-current components can now be written in three equivalent forms:
\begin{equation}
\rho=\frac{I_2}{I_1}=r\,e^{-(1-1/m)V/V_T}
=e^{-(1-1/m)(V-V_L)/V_T}
=\left(\frac{I_L}{I_C}\right)^{1-1/m}.
\label{eq:rho}
\end{equation}
The second form uses $\ln r=(1-1/m)V_L/V_T$ from \eqref{eq:vl}. The third uses $I_C/I_L=e^{(V-V_L)/V_T}$. Since $I_B=I_1(1+\rho)$ and $I_C=b_0I_1$,
\begin{equation}
\beta=\frac{b_0}{1+\rho}=\frac{b_0}{1+(I_L/I_C)^{1-1/m}} .
\label{eq:beta}
\end{equation}
At $I_C=I_L$ the ratio $\rho$ is one and $\beta=b_0/2$. The two limits are
\begin{equation}
\beta\to b_0\left(\frac{I_C}{I_L}\right)^{1-1/m}\quad(I_C\ll I_L),
\qquad
\beta\to b_0\quad(I_C\gg I_L).
\label{eq:limits}
\end{equation}
On logarithmic axes these asymptotes are straight lines that cross at $I_C=I_L$. The gain at the crossing is half the value they share there.

\subsection{Local ideality as a weighted mean}

Differentiating \eqref{eq:ib} term by term gives
\begin{equation}
V_T\frac{dI_B}{dV}=I_1+\frac{I_2}{m}.
\end{equation}
Division by $I_B$ turns the left side into $1/n$ by \eqref{eq:ndef}:
\begin{equation}
\frac1n=\frac{I_1\cdot1+I_2\cdot(1/m)}{I_1+I_2}.
\label{eq:nmean}
\end{equation}
The reciprocal ideality is thus the mean of $1$ and $1/m$, weighted by the currents of the two components. The averaged quantity is $1/n$, because the slopes of the components are proportional to $1$ and $1/m$.

The weight of the area component is $I_1/I_B=1/(1+\rho)=\beta/b_0$, and that of the perimeter component is $1-\beta/b_0$. Hence
\begin{equation}
\frac1n=\frac1m+\left(1-\frac1m\right)\frac{\beta}{b_0}.
\label{eq:nbeta}
\end{equation}
The ideality and the gain carry the same information once $m$ and $b_0$ are known. As $\beta$ rises from zero towards $b_0$, $n$ falls from $m$ towards $1$. At the corner, $\beta/b_0=1/2$ gives
\begin{equation}
n(V_L)=\frac{2m}{m+1}.
\label{eq:ncorner}
\end{equation}

The local slope of the gain curve follows from $\ln\beta=\ln I_C-\ln I_B$. Since $d\ln I_C=dV/V_T$ and $d\ln I_B=dV/(nV_T)$,
\begin{equation}
\frac{d\ln\beta}{d\ln I_C}=1-\frac1n=\left(1-\frac1m\right)\left(1-\frac{\beta}{b_0}\right).
\label{eq:slope}
\end{equation}
The power law $I_C^{\,1-1/m}$ is therefore approached as $\beta/b_0\to0$. At the corner itself the slope is half the limiting value.

The same two differentials give the low-frequency small-signal gain at fixed base--collector voltage:
\begin{equation}
\frac{dI_C}{dI_B}=\frac{I_C/V_T}{I_B/(nV_T)}=n\beta .
\label{eq:hfe}
\end{equation}
It exceeds the DC gain by the factor $n$, which lies between $1$ and $m$.

\subsection{Width of the transition and ideality from two readings}

Let $\beta=fb_0$ with $0<f<1$. Equation \eqref{eq:beta} then requires $\rho=(1-f)/f$, and \eqref{eq:rho} gives
\begin{equation}
I_C=I_L\left(\frac{f}{1-f}\right)^{m/(m-1)},\qquad
V-V_L=\frac{m}{m-1}\,V_T\ln\frac{f}{1-f}.
\label{eq:f}
\end{equation}
The values $f=1/10$ and $f=9/10$ lie symmetrically about the corner in voltage. Their separation is
\begin{equation}
\Delta V=\frac{2m}{m-1}\,V_T\ln 9 .
\label{eq:width}
\end{equation}
The transition broadens as $m$ approaches $1$, because the two exponentials then separate more slowly.

An ideality may also be taken from two readings at $V_a<V_b$. Integrating \eqref{eq:ndef} between them gives
\begin{equation}
\frac1{\bar n}=\frac{V_T}{V_b-V_a}\ln\frac{I_B(V_b)}{I_B(V_a)}
=\frac1{V_b-V_a}\int_{V_a}^{V_b}\frac{dV}{n(V)} .
\label{eq:secant}
\end{equation}
The reciprocal of the two-point value $\bar n$ is thus the average of $1/n$ over the voltage interval. To evaluate it, let $u=(V-V_L)/V_T$. At $u=0$ both components equal $I_L/b_0$, so
\begin{equation}
I_B=\frac{I_L}{b_0}\left(e^{u}+e^{u/m}\right).
\label{eq:ibu}
\end{equation}
For readings at $u=\pm a$, the factor $e^{a(1+1/m)}$ can be taken out of the numerator:
\begin{equation}
\frac{I_B(a)}{I_B(-a)}=\frac{e^{a}+e^{a/m}}{e^{-a}+e^{-a/m}}
=e^{a(1+1/m)} .
\end{equation}
Dividing the logarithm by the interval $2a$ gives
\begin{equation}
\bar n=\frac{2m}{m+1}\qquad\text{for every }a>0 .
\label{eq:nsym}
\end{equation}
Two readings placed symmetrically about the corner therefore return the same ideality whatever their separation. Agreement between such pairs does not show that the base current is a single exponential.

\subsection{Dependence on emitter size}

Consider emitters of area $A$ and perimeter $P$ made with the same layers and the same interface. Two further premises are that $I_S=J_SA$ and $I_{SE}=KP$, with $J_S$, $K$, $b_0$ and $m$ independent of size. Then $r=b_0KP/(J_SA)$. Dividing \eqref{eq:ib} by \eqref{eq:ic} gives, at fixed voltage,
\begin{equation}
\frac1\beta=\frac1{b_0}+\frac{K}{J_S}\,\frac PA\,e^{-(1-1/m)V/V_T}.
\label{eq:pa}
\end{equation}
Reciprocal gains measured at one voltage on several emitters lie on a straight line against $P/A$. The intercept at $P/A=0$ is $1/b_0$, and finding it does not require $m$.

For a square emitter of side $W$, $A=W^2$ and $P/W=4$, so $r=4b_0K/(J_SW)$. Equation \eqref{eq:il} becomes
\begin{equation}
I_L=J_S\left(\frac{4b_0K}{J_S}\right)^{m/(m-1)}W^{(m-2)/(m-1)},
\label{eq:ilw}
\end{equation}
because $2-m/(m-1)=(m-2)/(m-1)$. For $1<m<2$ the exponent is negative, and a smaller emitter has a larger corner current. For $m=2$ the corner current does not depend on $W$.

A comparison at fixed collector current differs from one at fixed voltage. At fixed $I_C$, the size enters \eqref{eq:invbeta} through
\begin{equation}
I_{SE}I_S^{-1/m}=KP\,(J_SA)^{-1/m}\propto W^{1-2/m}.
\label{eq:fixedic}
\end{equation}
The perimeter term of $1/\beta$ thus varies as $W^{1-2/m}$ at fixed current, and as $W^{-1}$ at fixed voltage. The difference arises because a smaller emitter needs a higher voltage to carry the same current, and a higher voltage lowers $\rho$ at given $r$.

\subsection{Numerical illustration}

Take a model silicon npn transistor at 300 K with square emitters of side 500, 1000 and 2000 nm. The model parameters are assumed: $m=$ 1.5, $b_0=$ 100, $J_S=$ 10⁻¹⁰ A/cm$^2$ and $K=$ 10⁻¹⁴ A/cm. The thermal voltage is 25.9 mV.

For the emitter of side 1000 nm, $I_S=J_SW^2=$ 1.00 × 10⁻¹⁸ A and $I_{SE}=KP=$ 4.00 × 10⁻¹⁸ A. Their ratio gives $r=$ 400. With $m/(m-1)=$ 3.0, equations \eqref{eq:il} and \eqref{eq:vl} give $I_L=$ 0.0640 nA and $V_L=$ 0.465 V.

At $V=$ 0.5 V the area component of this emitter is $I_1=$ 2.51 pA and the perimeter component is $I_2=$ 1.59 pA. The collector current is 0.251 nA, so $\beta=$ 61.2. The weighted mean \eqref{eq:nmean} is $1/n=$ 0.871, or $n=$ 1.15. By \eqref{eq:hfe} the small-signal gain is 70.3.

The table repeats the calculation for all three emitters. Its last column gives the gain at a common collector current $I_0=$ 0.1 nA.

\begin{center}
\begin{tabular}{cccccc}
\hline
$W$ (nm) & $I_L$ (nA) & $V_L$ (V) & $\beta(V)$ & $n(V)$ & $\beta(I_0)$\\
\hline
500 & 0.128 & 0.518 & 44.1 & 1.23 & 47.9\\
1000 & 0.0640 & 0.465 & 61.2 & 1.15 & 53.7\\
2000 & 0.0320 & 0.411 & 75.9 & 1.09 & 59.4\\
\hline
\end{tabular}
\end{center}

Halving the side doubles the corner current, as \eqref{eq:ilw} requires for this $m$, and raises the corner voltage by 53.8 mV. At $V=$ 0.5 V the smallest emitter is below its corner and the other two are above theirs. The gain of the largest emitter exceeds that of the smallest by a factor of 1.72 at fixed voltage and by a factor of 1.24 at fixed current.

The straight line \eqref{eq:pa} through the fixed-voltage values of the smallest and largest emitters has an intercept that returns $b_0=$ 100. The rise from $\beta=b_0/10$ to $\beta=9b_0/10$ takes 0.341 V by \eqref{eq:width}, which corresponds to a factor of 5.31 × 10⁵ in collector current. Two base-current readings placed symmetrically about any of the three corners give $\bar n=$ 1.20.

The lowest voltage used in the table is the corner voltage of the largest emitter. The fraction omitted from the perimeter component by the fourth premise is there $e^{-V_L/(mV_T)}=$ 2.5 × 10⁻⁵. The omitted fraction of the area component is smaller, since $e^{-V_L/V_T}<e^{-V_L/(mV_T)}$ for $m>1$ and $V_L>0$.